# Formal Charge and Screened Charge of a Defect in an Oxide: test program

```python
# RESULT UNDER TEST
# A defect of formal charge q in an isotropic insulator of relative permittivity
# eps is surrounded by polarization such that the total charge inside a sphere,
# large on the atomic scale but inside the crystal, is q/eps. This holds for an
# isolated defect in a large crystal, counted relative to the perfect crystal and
# with a smooth sphere edge several lattice spacings wide.
#
# Microscopic model: point dipoles of polarizability alpha on an fcc lattice,
# a unit charge on the empty octahedral (anion) site at the origin.
# Lattice work uses Gaussian units with length h = half the cubic lattice constant
# and charge q = 1. Printed results are converted to e, nm, eV.
# p: dipoles; density: dipoles per h^3; window w: 1 inside, smoothly 0 outside.
import numpy as np
from scipy import constants as sc
from scipy.fft import rfftn, irfftn, next_fast_len
from scipy.integrate import quad
from scipy.linalg import solve_banded

# ---------- example parameters (rough values in the regime of MgO) ----------
charge = 2.0              # formal charge of the oxygen vacancy, e
lattice_nm = 0.42
eps_electronic = 3.0
eps_static = 10.0
temperature = 1300.0      # K
h_nm = lattice_nm / 2

# ---------- spherical crystallite ----------
half = 17
radius = 17.6
axis = np.arange(-half, half + 1)
n_grid = len(axis)
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij"), dtype=float)
dist = np.sqrt((grid**2).sum(axis=0))
odd = (grid.sum(axis=0).astype(int) % 2) == 1
sites = odd & (dist <= radius)
positions = grid[:, sites]
density = 0.5

# ---------- dipole field and potential by zero-padded convolution ----------
size = next_fast_len(2 * n_grid - 1, real=True)
shift = np.rint(np.fft.fftfreq(size) * size)
sep = np.array(np.meshgrid(shift, shift, shift, indexing="ij"))
sep2 = (sep**2).sum(axis=0)
sep2[0, 0, 0] = 1.0
shape = (size, size, size)
tensor_k = np.empty((3, 3, size, size, size // 2 + 1), dtype=complex)
for a in range(3):
    for b in range(a, 3):
        kernel = 3 * sep[a] * sep[b] / sep2**2.5 - (a == b) / sep2**1.5
        kernel[0, 0, 0] = 0.0
        tensor_k[a, b] = rfftn(kernel)
        tensor_k[b, a] = tensor_k[a, b]
vector_k = np.array([rfftn(sep[a] / sep2**1.5) for a in range(3)])


def dipole_field(p):
    pk = rfftn(p, s=shape, axes=(1, 2, 3))
    ek = np.array([sum(tensor_k[a, b] * pk[b] for b in range(3))
                   for a in range(3)])
    full = irfftn(ek, s=shape, axes=(1, 2, 3))
    return full[:, :n_grid, :n_grid, :n_grid]


def dipole_potential(p):
    pk = rfftn(p, s=shape, axes=(1, 2, 3))
    full = irfftn((vector_k * pk).sum(axis=0), s=shape)
    return full[:n_grid, :n_grid, :n_grid]


def solve_dipoles(inverse_alpha, external):
    """Conjugate gradients for p/alpha - field of the other dipoles = external."""
    def operator(p):
        return sites * (p * inverse_alpha - dipole_field(p))
    rhs = external * sites
    p = rhs / inverse_alpha
    residual = rhs - operator(p)
    direction = residual.copy()
    norm2 = (residual**2).sum()
    target = 1e-12 * (rhs**2).sum()
    for _ in range(150):
        if norm2 < target:
            return p
        image = operator(direction)
        curvature = (direction * image).sum()
        assert curvature > 0, "dipole lattice is unstable"
        step = norm2 / curvature
        p = p + step * direction
        residual = residual - step * image
        new_norm2 = (residual**2).sum()
        direction = residual + (new_norm2 / norm2) * direction
        norm2 = new_norm2
    raise RuntimeError("dipole equations did not converge")


def alpha_from_eps(eps):
    return 3 / (4 * np.pi * density) * (eps - 1) / (eps + 2)


def window(r, inner, outer):
    s = np.clip((r - inner) / (outer - inner), 0, 1)
    return 1 - s**4 * (35 - 84 * s + 70 * s**2 - 20 * s**3)


def enclosed(p, inner, outer, centre=(0.0, 0.0, 0.0)):
    """Count the source and both ends of each dipole (charges +-100 displaced)."""
    bound = 100.0
    c = np.array(centre)[:, None]
    shift_ends = p[:, sites] / (2 * bound)
    r_plus = np.linalg.norm(positions + shift_ends - c, axis=0)
    r_minus = np.linalg.norm(positions - shift_ends - c, axis=0)
    source = float(window(np.linalg.norm(c), inner, outer))
    return source + bound * np.sum(window(r_plus, inner, outer)
                                   - window(r_minus, inner, outer))


safe_dist = np.where(dist == 0, 1.0, dist)
point_field = grid / safe_dist**3
ones = np.ones_like(dist)

# ---------- permittivity measured in a uniform applied field ----------
inv_static = ones / alpha_from_eps(eps_static)
uniform = np.zeros_like(grid)
uniform[0] = 1.0
p_uniform = solve_dipoles(inv_static, uniform)
phi_uniform = dipole_potential(p_uniform) - grid[0]
macro_field = -(phi_uniform[half + 2, half, half]
                - phi_uniform[half - 2, half, half]) / 4
macro_pol = density * p_uniform[0][sites & (dist <= 3)].mean()
eps_measured = 1 + 4 * np.pi * macro_pol / macro_field
assert abs(eps_measured / eps_static - 1) < 0.03

# ---------- charge at the origin: relaxed and clamped ions ----------
p_static = solve_dipoles(inv_static, point_field)
p_clamped = solve_dipoles(ones / alpha_from_eps(eps_electronic), point_field)
q_static = enclosed(p_static, 5, 14)
q_clamped = enclosed(p_clamped, 5, 14)
assert abs(q_static - 1 / eps_static) < 0.005
assert abs(q_clamped - 1 / eps_electronic) < 0.005

# plateau: separate narrower windows at different mean radii
mean_radii = [4, 6, 8, 10, 12]
profile_static = [enclosed(p_static, m - 3, m + 3) for m in mean_radii]
profile_clamped = [enclosed(p_clamped, m - 3, m + 3) for m in mean_radii]
for value_s, value_c in zip(profile_static[2:], profile_clamped[2:]):
    assert abs(value_s - 1 / eps_static) < 0.01
    assert abs(value_c - 1 / eps_electronic) < 0.01
q_whole = enclosed(p_static, 19, 25)

# gradient formula for the window count against direct counting
r_sites = dist[sites]
s_sites = np.clip((r_sites - 5) / 9, 0, 1)
slope_w = -140 * s_sites**3 * (1 - s_sites)**3 / 9
radial_p = (p_static[:, sites] * positions).sum(axis=0) / r_sites
assert abs(1 + np.sum(radial_p * slope_w) - q_static) < 1e-4

# a bulk region that does not hold the defect has no net charge
q_elsewhere = enclosed(p_static, 0, 6, centre=(8.0, 0.0, 0.0))
assert abs(q_elsewhere) < 0.01

# stiff core: nearest six dipoles respond with 30 % of the polarizability
inv_core = np.where(dist == 1, inv_static / 0.3, inv_static)
p_core = solve_dipoles(inv_core, point_field)
q_core = enclosed(p_core, 5, 14)
near_normal = p_static[0, half + 1, half, half]
near_stiff = p_core[0, half + 1, half, half]
assert near_stiff / near_normal < 0.7
assert abs(q_core - q_static) < 0.003

# potential at equivalent anion sites: slope against 1/r is 1/eps, not 1/eps^2
anion = (~odd) & (dist >= 5) & (dist <= 10)
phi_total = dipole_potential(p_static) + 1 / safe_dist
phi_slope = np.polyfit(1 / dist[anion], phi_total[anion], 1)[0]
assert abs(phi_slope * eps_static - 1) < 0.05

# ---------- mobile charges: finite differences for u = r*phi, u'' = u ----------
x = np.linspace(0, 15, 6001)
dx = x[1] - x[0]
inside = len(x) - 2
bands = np.zeros((3, inside))
bands[0, 1:] = 1
bands[1] = -2 - dx**2
bands[2, :-1] = 1
right = np.zeros(inside)
right[0] = -1.0
u = np.concatenate([[1.0], solve_banded((1, 1), bands, right), [0.0]])
fraction_fd = u - x * np.gradient(u, dx)
for point in (0.5, 1.0, 2.0):
    i = int(round(point / dx))
    assert abs(fraction_fd[i] - (1 + point) * np.exp(-point)) < 1e-4

# ---------- example in engineering units ----------
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
kT = sc.k * temperature / sc.e                         # eV
R = 2.0                                                # nm
pair_energy = charge**2 * coulomb / (eps_static * R)
wrong_energy = (charge / eps_static)**2 * coulomb / R
field_R = charge * coulomb / (eps_static * R**2) * 10  # MV/cm
breakdown = 10.0                                       # MV/cm, rough
r_break = np.sqrt(charge * coulomb / (eps_static * breakdown / 10))
n_vac = 1e16                                           # cm^-3, unpaired; assumes a shallow level, unlike MgO
n_el = charge * n_vac
sum_z2n = (charge**2 * n_vac + n_el) * 1e-21           # nm^-3
debye = np.sqrt(eps_static * kT / (4 * np.pi * coulomb * sum_z2n))
debye_fraction = (1 + R / debye) * np.exp(-R / debye)
attraction = charge * coulomb / (eps_static * kT)      # nm
r_anion = lattice_nm / np.sqrt(2)
crowd = quad(lambda r: 4 * np.pi * r**2 * n_el * 1e-21
             * np.exp(attraction / r), r_anion, R)[0]
eps_rise = 1e-4                                        # per K, rough
eps_hot = eps_static * (1 + eps_rise * (temperature - 300))
barrier, attempt = 2.0, 1e13                           # eV, 1/s, rough
residence = np.exp(barrier / kT) / attempt

print(f"formal charge of vacancy: {charge:.0f} e")
print(f"lattice constant: {lattice_nm:.2f} nm")
print(f"permittivity, clamped ions: {eps_electronic:.0f}")
print(f"permittivity, relaxed ions: {eps_static:.0f}")
print(f"dipoles in crystallite: {int(sites.sum())}")
print(f"crystallite radius: {radius * h_nm:.2f} nm")
print(f"permittivity measured in uniform field: {eps_measured:.3f}")
print(f"q/eps, clamped ions: {charge / eps_electronic:.4f} e")
print(f"q/eps, relaxed ions: {charge / eps_static:.4f} e")
print(f"window for main count: {5*h_nm:.2f} to {14*h_nm:.2f} nm")
print(f"counted charge, clamped ions: {charge * q_clamped:.4f} e")
print(f"counted charge, relaxed ions: {charge * q_static:.4f} e")
print(f"half-width of profile windows: {3 * h_nm:.2f} nm")
print("mean radius (nm), clamped (e), relaxed (e):")
for m, vc, vs in zip(mean_radii, profile_clamped, profile_static):
    print(f"  {m * h_nm:.2f}  {charge * vc:.4f}  {charge * vs:.4f}")
print(f"charge of whole crystallite: {charge * q_whole:.4f} e")
print(f"outer-surface charge, relaxed: {charge * (q_whole - q_static):.4f} e")
print(f"net charge in bulk region elsewhere: {charge * q_elsewhere:.5f} e")
print(f"nearest dipole, normal core: {charge*h_nm*near_normal:.4f} e nm")
print(f"nearest dipole, stiff core: {charge*h_nm*near_stiff:.4f} e nm")
print(f"counted charge, stiff core: {charge * q_core:.4f} e")
print(f"potential slope times eps (ideal 1): {phi_slope * eps_static:.4f}")
print(f"reference distance R: {R:.1f} nm")
print(f"energy of two vacancies at R: {pair_energy:.4f} eV")
print(f"same with q/eps twice in vacuum: {wrong_energy:.4f} eV")
print(f"screened field at R: {field_R:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"radius where field reaches it: {r_break:.3f} nm")
print(f"temperature: {temperature:.0f} K, kT: {kT:.4f} eV")
print(f"assumed free vacancies (shallow level, not MgO): {n_vac:.0e} cm^-3, electrons: {n_el:.0e} cm^-3")
print(f"free-carrier screening length: {debye:.1f} nm")
print(f"fraction of q/eps left at R (linear): {debye_fraction:.4f}")
print(f"electrons crowded within R (rough classical estimate, set by inner cutoff): {crowd:.4f}")
print(f"their screened charge: {-crowd / eps_static:.5f} e")
print(f"rough rise of permittivity: {eps_rise:.0e} per K")
print(f"permittivity when hot: {eps_hot:.1f}")
print(f"q/eps when hot: {charge / eps_hot:.4f} e")
print(f"rough hop barrier: {barrier:.1f} eV, attempts: {attempt:.0e} 1/s")
print(f"vacancy residence time: {residence:.1e} s")
print(f"lattice period: {1 / attempt:.1e} s")
print("all tests passed")
```

It prints:

```
formal charge of vacancy: 2 e
lattice constant: 0.42 nm
permittivity, clamped ions: 3
permittivity, relaxed ions: 10
dipoles in crystallite: 11494
crystallite radius: 3.70 nm
permittivity measured in uniform field: 10.000
q/eps, clamped ions: 0.6667 e
q/eps, relaxed ions: 0.2000 e
window for main count: 1.05 to 2.94 nm
counted charge, clamped ions: 0.6668 e
counted charge, relaxed ions: 0.2001 e
half-width of profile windows: 0.63 nm
mean radius (nm), clamped (e), relaxed (e):
  0.84  0.6658  0.1978
  1.26  0.6665  0.2003
  1.68  0.6670  0.2004
  2.10  0.6668  0.2002
  2.52  0.6665  0.1998
charge of whole crystallite: 2.0000 e
outer-surface charge, relaxed: 1.7999 e
net charge in bulk region elsewhere: -0.00186 e
nearest dipole, normal core: 0.0823 e nm
nearest dipole, stiff core: 0.0338 e nm
counted charge, stiff core: 0.2001 e
potential slope times eps (ideal 1): 0.9888
reference distance R: 2.0 nm
energy of two vacancies at R: 0.2880 eV
same with q/eps twice in vacuum: 0.0288 eV
screened field at R: 0.720 MV/cm
rough breakdown field: 10 MV/cm
radius where field reaches it: 0.537 nm
temperature: 1300 K, kT: 0.1120 eV
assumed free vacancies (shallow level, not MgO): 1e+16 cm^-3, electrons: 2e+16 cm^-3
free-carrier screening length: 32.1 nm
fraction of q/eps left at R (linear): 0.9981
electrons crowded within R (rough classical estimate, set by inner cutoff): 0.0133
their screened charge: -0.00133 e
rough rise of permittivity: 1e-04 per K
permittivity when hot: 11.0
q/eps when hot: 0.1818 e
rough hop barrier: 2.0 eV, attempts: 1e+13 1/s
vacancy residence time: 5.7e-06 s
lattice period: 1.0e-13 s
all tests passed
```
